# The constant density of states inside a zone-face gap: verification in Python

```python
"""
Density of states (DOS) of electrons in V(z) = 2 U cos(G z), one pair of Bragg planes.
Result under test: g(E) = m L(E) / (2 pi^2 hbar^2), per volume, both spins, where
L(E) is the k_z length (both signs) on which the k_z band energy is below E.
Inside the zone-face gap, L = G and g is constant. In the two-wave approximation
the gap is E0-U < E < E0+U.
Symbols: C = hbar^2/2m, E0 = C G^2/4 (free energy at the face), q = k_z - G/2.
Units: eV and nm. Energies are measured from the mean potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
edge = 0.405            # nm, rough cubic edge of aluminium
U = 0.8                 # eV, rough size of the (200) Fourier component
U111 = 0.2              # eV, rough size of the (111) Fourier component
valence = 3
atom_volume = edge**3 / 4
G = 4 * np.pi / edge
E0 = C * G**2 / 4
E_low, E_high = E0 - U, E0 + U
prefactor = 1 / (4 * np.pi**2 * C)                        # m/(2 pi^2 hbar^2)


def band(kz):
    """Extended-zone energy for kz > 0 by diagonalizing the two-wave matrix."""
    kz = np.atleast_1d(kz)
    h = np.empty((kz.size, 2, 2))
    h[:, 0, 0] = C * kz**2
    h[:, 1, 1] = C * (kz - G)**2
    h[:, 0, 1] = h[:, 1, 0] = U
    levels = np.linalg.eigvalsh(h)
    return np.where(kz < G / 2, levels[:, 0], levels[:, 1])


def length(E, u=U):
    """Two-wave closed form of the accessible k_z length; too short near the band bottom."""
    if E0 - u <= E <= E0 + u:
        return G
    y = E + E0 - np.sqrt(max(4 * E0 * E + u**2, 0.0))
    Q = np.sqrt(max(y, 0.0) / C)
    return G - 2 * Q if E < E0 else G + 2 * Q


def dos(E):
    return prefactor * length(E)


def free_dos(E):
    return prefactor * 2 * np.sqrt(E / C)


# --- Closed-form length against the diagonalized band on a fine k_z grid
n_fine = 200000
dk = 0.8 * G / n_fine
k_fine = (np.arange(n_fine) + 0.5) * dk
e_fine = band(k_fine)
for E in (1.0, 5.0, E_low - 0.1, E_low + 0.1, E0, E_high - 0.1, E_high + 0.1, 12.0):
    measured = 2 * dk * np.count_nonzero(e_fine < E)
    assert abs(measured - length(E)) < 4 * dk, (E, measured, length(E))
for E in (3.0, 8.0, 11.0):
    assert np.isclose(length(E, 1e-7), 2 * np.sqrt(E / C), rtol=1e-6)

# --- DOS from an explicit count of states on a three-dimensional k lattice
s = G / 400
line = np.arange(-250, 251)
kx, ky = np.meshgrid((line + 0.37) * s, (line + 0.21) * s)
parallel = np.sort((C * (kx**2 + ky**2)).ravel())
n_z = 1600
dz = 0.8 * G / n_z
e_z = band((np.arange(n_z) + 0.5) * dz)


def counted(E):
    points = np.searchsorted(parallel, E - e_z).sum()
    return 2 * 2 * points * s**2 * dz / (2 * np.pi)**3    # spin, sign of k_z


worst_count = 0.0
for start in (E0 - 4, E0 - 0.6, E0 + 0.2, E0 + 1.8):
    direct = (counted(start + 0.4) - counted(start)) / 0.4
    formula = quad(dos, start, start + 0.4)[0] / 0.4
    worst_count = max(worst_count, abs(direct / formula - 1))
assert worst_count < 3e-3, worst_count

# --- Curvatures at the zone face by finite differences
step = 1e-4 * G
curve_low = (E_low - band(G / 2 - step)[0]) / (C * step**2)
curve_high = (band(G / 2 + step)[0] - E_high) / (C * step**2)
assert np.isclose(curve_low, 2 * E0 / U - 1, rtol=1e-3)
assert np.isclose(curve_high, 2 * E0 / U + 1, rtol=1e-3)
small = 1e-4
for E, curve in ((E_low - small, curve_low), (E_high + small, curve_high)):
    Q_edge = abs(length(E) - G) / 2
    assert np.isclose(Q_edge, np.sqrt(small / (C * curve)), rtol=2e-3)


# --- Filling: k_z integral against the integrated DOS and the closed form
def filling(E):
    return prefactor * 2 * dk * np.clip(E - e_fine, 0, None).sum()


mean_band = 4 * E0 / 3 - 0.5 * (np.sqrt(4 * E0**2 + U**2)
                                + U**2 / (2 * E0) * np.arcsinh(2 * E0 / U))
assert np.isclose(e_fine[k_fine < G / 2].mean(), mean_band, atol=1e-4)
for E in (E_low, E0, E_high):
    assert np.isclose(filling(E), prefactor * G * (E - mean_band), rtol=1e-4)
bottom = band(0.0)[0]
integral = sum(quad(dos, a, b, limit=200)[0]
               for a, b in ((bottom, E_low), (E_low, E_high), (E_high, 12.0)))
assert np.isclose(integral, filling(12.0), rtol=2e-4)
density = valence / atom_volume
fermi = brentq(lambda E: filling(E) - density, 5, 18)
fermi_free = C * (3 * np.pi**2 * density)**(2 / 3)

# --- Same cosine with eleven plane waves
orders = np.arange(-5, 6)
coupling_z = U * (np.abs(orders[:, None] - orders[None, :]) == 1)


def cosine_levels(k):
    k = np.atleast_1d(k)
    h = np.tile(coupling_z, (k.size, 1, 1)).astype(float)
    diag = np.arange(orders.size)
    h[:, diag, diag] = C * (k[:, None] + orders * G)**2
    return np.linalg.eigvalsh(h)


n_k = 8000
k_zone = ((np.arange(n_k) + 0.5) / n_k - 0.5) * G
many = cosine_levels(k_zone)
many_low, many_high = cosine_levels(G / 2)[0, :2]
for E in np.linspace(many_low + 1e-3, many_high - 1e-3, 7):
    assert np.isclose(G / n_k * np.count_nonzero(many < E), G)
length_many = G / n_k * np.count_nonzero(many < fermi)
assert abs(length_many / length(fermi) - 1) < 0.01
many_bottom = many.min()

# --- fcc plane-wave bands: wave vectors in units of 2 pi/edge, where C k^2 = E0
r = np.arange(-5, 6)
hkl = np.array([(a, b, c) for a in r for b in r for c in r
                if a % 2 == b % 2 == c % 2
                and (a + .5)**2 + (b + .5)**2 + (c + .5)**2 <= 9])
difference = hkl[:, None, :] - hkl[None, :, :]
squared = (difference**2).sum(axis=2)
all_planes = U111 * (squared == 3) + U * (squared == 4)
one_pair = U * ((squared == 4) & (np.abs(difference[:, :, 2]) == 2))


def mesh(n, cubic):
    """Midpoint mesh on the cube 0..1 reduced by permutation symmetry."""
    i, j, l = (x.ravel() for x in np.indices((n, n, n)))
    keep = (i >= j) & (j >= l) if cubic else i >= j
    i, j, l = i[keep], j[keep], l[keep]
    if cubic:
        equal = (i == j).astype(int) + (j == l)
        weight = np.array([6, 3, 1])[equal]
    else:
        weight = np.where(i == j, 1, 2)
    return (np.stack([i, j, l], axis=1) + 0.5) / n, weight


def crystal_levels(points, potential):
    result = []
    diag = np.arange(len(hkl))
    for first in range(0, len(points), 1000):
        part = points[first:first + 1000]
        h = np.tile(potential, (len(part), 1, 1)).astype(float)
        h[:, diag, diag] = E0 * ((part[:, None, :] + hkl)**2).sum(axis=2)
        result.append(np.linalg.eigvalsh(h)[:, :8])
    return np.concatenate(result)


def smoothed_dos(levels, weight, E):
    """Triangular energy window of half-width U/2."""
    half = U / 2
    kernel = np.clip(1 - np.abs(levels - E) / half, 0, None) / half
    return 2 * (weight * kernel.sum(axis=1)).sum() / weight.sum() / atom_volume


sample = (E0 - U / 2, E0, E0 + U / 2)
plateau = prefactor * G
points, weight = mesh(32, False)
levels = crystal_levels(points, one_pair)
pair_dos = [smoothed_dos(levels, weight, E) for E in sample]
assert max(abs(g / plateau - 1) for g in pair_dos) < 0.03, pair_dos
points, weight = mesh(40, True)
free_levels = E0 * ((points[:, None, :] + hkl)**2).sum(axis=2)
mesh_error = max(abs(smoothed_dos(free_levels, weight, E) / free_dos(E) - 1)
                 for E in sample)
assert mesh_error < 0.02, mesh_error
levels = crystal_levels(points, all_planes)
full_dos = [smoothed_dos(levels, weight, E) for E in sample]

thermal = const.k * 300 / const.e
k_min = k_fine[np.argmin(e_fine)]


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Cubic edge (rough, aluminium)", edge, "nm", 3)
show("U200 (rough)", U, "eV", 1)
show("U111 (rough)", U111, "eV", 1)
print("Valence electrons per atom:", valence)
show("Volume per atom", atom_volume, "nm^3", 5)
show("C = hbar^2/2m", C, "eV nm^2", 5)
show("G of the (200) planes", G, "1/nm", 3)
show("E0, free energy at the face", E0, "eV", 3)
show("Lower gap edge", E_low, "eV", 3)
show("Upper gap edge", E_high, "eV", 3)
show("m/(2 pi^2 hbar^2)", prefactor, "1/(eV nm^2)", 4)
show("Plateau DOS", plateau, "1/(eV nm^3)", 3)
show("Plateau DOS per atom", plateau * atom_volume, "1/(eV atom)", 4)
show("Free DOS at lower edge", free_dos(E_low), "1/(eV nm^3)", 3)
show("Free DOS at upper edge", free_dos(E_high), "1/(eV nm^3)", 3)
show("Two-wave DOS 0.1 eV below lower edge", dos(E_low - 0.1), "1/(eV nm^3)", 3)
show("Two-wave DOS 0.1 eV above upper edge", dos(E_high + 0.1), "1/(eV nm^3)", 3)
show("Downward curvature at face, units of C", curve_low, "", 2)
show("Upward curvature at face, units of C", curve_high, "", 2)
show("Mean energy of lower k_z band", mean_band, "eV", 3)
show("Electrons per atom at lower edge", filling(E_low) * atom_volume, "", 3)
show("Electrons per atom at upper edge", filling(E_high) * atom_volume, "", 3)
show("Two-wave Fermi level, one pair of planes", fermi, "eV", 3)
show("Fermi level, free electrons", fermi_free, "eV", 3)
show("DOS at one-pair Fermi level", dos(fermi), "1/(eV nm^3)", 3)
show("Free DOS at the same energy", free_dos(fermi), "1/(eV nm^3)", 3)
show("Largest deviation, direct state count", 100 * worst_count, "%", 3)
show("Two-wave band energy at k_z = 0", bottom, "eV", 4)
show("k_z of false two-wave minimum", k_min, "1/nm", 4)
show("Eleven-wave band bottom", many_bottom, "eV", 4)
show("Eleven-wave lower gap edge", many_low, "eV", 4)
show("Eleven-wave upper gap edge", many_high, "eV", 4)
show("Thermal energy at 300 K", thermal, "eV", 4)
show("Thermal energy / gap width", thermal / (2 * U), "", 4)
show("Free energy at (111) face centre", 0.75 * E0, "eV", 3)
print("fcc bands, DOS averaged in a triangular window of half-width U200/2 (decimals uncertain from the mesh):")
for E, g_pair, g_full in zip(sample, pair_dos, full_dos):
    print(f"  E = {E:.3f} eV: one pair {g_pair:.2f}, all planes {g_full:.2f} 1/(eV nm^3)")
show("Mesh error of free-electron check", 100 * mesh_error, "%", 2)
print("finished without a failed check")
```

It prints:

```
Cubic edge (rough, aluminium): 0.405 nm
U200 (rough): 0.8 eV
U111 (rough): 0.2 eV
Valence electrons per atom: 3
Volume per atom: 0.01661 nm^3
C = hbar^2/2m: 0.03810 eV nm^2
G of the (200) planes: 31.028 1/nm
E0, free energy at the face: 9.170 eV
Lower gap edge: 8.370 eV
Upper gap edge: 9.970 eV
m/(2 pi^2 hbar^2): 0.6648 1/(eV nm^2)
Plateau DOS: 20.629 1/(eV nm^3)
Plateau DOS per atom: 0.3426 1/(eV atom)
Free DOS at lower edge: 19.708 1/(eV nm^3)
Free DOS at upper edge: 21.510 1/(eV nm^3)
Two-wave DOS 0.1 eV below lower edge: 20.153 1/(eV nm^3)
Two-wave DOS 0.1 eV above upper edge: 21.082 1/(eV nm^3)
Downward curvature at face, units of C: 21.93 
Upward curvature at face, units of C: 23.93 
Mean energy of lower k_z band: 2.981 eV
Electrons per atom at lower edge: 1.846 
Electrons per atom at upper edge: 2.394 
Two-wave Fermi level, one pair of planes: 11.620 eV
Fermi level, free electrons: 11.652 eV
DOS at one-pair Fermi level: 23.079 1/(eV nm^3)
Free DOS at the same energy: 23.221 1/(eV nm^3)
Largest deviation, direct state count: 0.006 %
Two-wave band energy at k_z = 0: -0.0174 eV
k_z of false two-wave minimum: 0.0147 1/nm
Eleven-wave band bottom: -0.0349 eV
Eleven-wave lower gap edge: 8.3614 eV
Eleven-wave upper gap edge: 9.9612 eV
Thermal energy at 300 K: 0.0259 eV
Thermal energy / gap width: 0.0162 
Free energy at (111) face centre: 6.878 eV
fcc bands, DOS averaged in a triangular window of half-width U200/2 (decimals uncertain from the mesh):
  E = 8.770 eV: one pair 20.55, all planes 21.21 1/(eV nm^3)
  E = 9.170 eV: one pair 20.63, all planes 20.32 1/(eV nm^3)
  E = 9.570 eV: one pair 20.67, all planes 19.54 1/(eV nm^3)
Mesh error of free-electron check: 0.16 %
finished without a failed check
```
